Why a Hubbard correction does not make hafnia a Mott insulator

**Question**

I am calculating HfO₂ for a ferroelectric memory capacitor. The semi-local functional gives a gap of about 4 eV, which is too small. When I add a Hubbard correction in the Dudarev form to the Hf 5d orbitals, the gap grows steadily with U. In a Mott insulator the gap also comes from U. Does this mean that strong correlation among the 5d electrons is what makes hafnia insulating? If not, what does U act on, when the 5d shell is supposed to be empty?

**Answer**

No. Your calculation had a gap before U was added, and hafnia needs no magnetic or orbital order to have that gap. Together these facts settle the classification. In a Mott insulator, band filling without interactions predicts a metal, and the repulsion between electrons in a partly filled shell opens the gap. In hafnia the ions are nominally Hf⁴⁺ and O²⁻: the oxygen 2p bands are full, the 5d bands are empty, and the gap lies between them. It is a band insulator whose lowest excitation moves charge from oxygen to hafnium. The Dudarev term raises the 5d states and so widens this gap.

The word "empty" needs care, because covalent bonding puts some charge into the 5d orbitals. That reduces the shift, as the derivation shows.

**Where the potential comes from**

Let nᵢ be the occupation of d spin-orbital i on one Hf atom, in the basis where the occupation matrix is diagonal. Let N_σ be the number of d electrons of spin σ, N their total, and S = Σᵢ nᵢ². With an average repulsion U and exchange J, the mean-field interaction energy is

E_int = (U/2) Σ_{i≠j} nᵢnⱼ − (J/2) Σ_{i≠j, same spin} nᵢnⱼ.

The full double sum Σᵢⱼ nᵢnⱼ is N². Removing the terms i = j leaves N² − S. The same step within each spin gives Σ_σ N_σ² − S, so

E_int = (U/2)(N² − S) − (J/2)(Σ_σ N_σ² − S).

The semi-local functional already contains an average of this interaction. The fully localized estimate of that part is

E_dc = (U/2)(N² − N) − (J/2)(Σ_σ N_σ² − N).

In the difference, N² and Σ_σ N_σ² cancel:

E_U = E_int − E_dc = [(U − J)/2](N − S).

With U_eff = U − J, and n the 5×5 occupation matrix of one spin, this reads in any orbital basis

E_U = (U_eff/2) Σ_σ Tr(n − nn).

For a small change δn, the trace of nn changes by 2 Tr(n δn). The potential is therefore

V = U_eff (1/2 − n).

An empty orbital rises by U_eff/2, a full one falls by U_eff/2, and a half-filled one does not move.

**Why an empty orbital moves at all**

A repulsion should not act on an orbital that has nobody to repel. To see what happens, take one orbital with two spins and J = 0. The derivative of the interaction U n↑n↓ with respect to n↑ is U n↓. The derivative of the double-counting energy (U/2)N(N − 1) is U(N − 1/2). Hence

V↑ = U n↓ − U(N − 1/2) = U n↓ − U n↑ − U n↓ + U/2 = U(1/2 − n↑).

At N = 0 the repulsive part U n↓ is zero. The whole shift of +U/2 comes from the subtracted double-counting term.

The energy E_U shows what this shift does. Suppose one added electron of a given spin is spread equally over M Hf sites, one orbital per site, with the other orbitals empty. Each occupation is 1/M, and

E_U = M (U_eff/2)(1/M − 1/M²) = (U_eff/2)(1 − 1/M).

For an electron in an extended band, M is large and the cost tends to U_eff/2. For an electron localized on one site, M = 1 and the cost is zero. The correction thus penalizes fractional occupation and favours whole electrons. The shifted band edge is the cost of spreading an electron thinly, and does not measure repulsion between 5d electrons already present.

**How much the gap opens**

Let c and v be the 5d parts of the states at the conduction and valence edges. They are not normalized separately: their squared lengths are the 5d weights of those states. The self-consistent potential depends on U_eff directly and through n:

dV/dU_eff = (1/2 − n) − U_eff dn/dU_eff.

At U_eff = 0 the last term vanishes, provided n responds smoothly. If the rest of the Hamiltonian is held fixed, first-order perturbation theory for nondegenerate edges then gives

dE_gap/dU_eff = ⟨c|1/2 − n|c⟩ − ⟨v|1/2 − n|v⟩.

The correction opens the gap when the first term is the larger. A valence edge with 5d admixture also rises, and that works against the opening.

There is a bound at finite U_eff. If all eigenvalues of n lie between 0 and 1/2, V has no negative eigenvalue, and its largest eigenvalue is U_eff(1/2 − n_min), where n_min is the smallest eigenvalue of n. Adding such a matrix to a Hamiltonian cannot lower any of its ordered eigenvalues, and cannot raise one by more than the largest eigenvalue of V. With the rest of the Hamiltonian held fixed, the conduction edge rises by at most U_eff(1/2 − n_min) and the valence edge does not fall. So

gap opening ≤ U_eff(1/2 − n_min) ≤ U_eff/2.

**A worked model of cubic hafnia**

Take the fluorite structure with lattice constant a = 0.51 nm, five 5d orbitals on Hf and three 2p orbitals on each of two O atoms. The rough σ and π hoppings are −2.4 and 1.1 eV for p–d, 0.6 and −0.1 eV for p–p, and −0.4 and 0.2 eV for d–d neighbours. The d–d δ hopping is set to zero. The O 2p level is the zero of energy. Placing the 5d level at 7.6 eV gives an uncorrected gap of 4.0 eV, a rough semi-local value. That gap is an input, not a prediction.

Both band edges lie at the point X, k = (0, 0, 2π/a), and can be worked out by hand. For the d_xy orbital, each of the four Hf neighbours in the xy plane contributes 3/4 of the σ hopping, with phase +1. Each of the eight others contributes half the π hopping, with phase −1. The energy is

E_c = 7.6 + 4(3/4)(−0.4) − 8(1/2)(0.2) = 7.6 − 1.2 − 0.8 = 5.6 eV.

For p_z on oxygen, four sideways neighbours have phase +1 and two head-on neighbours have phase −1. The coupling between the two oxygen sublattices is

4(−0.1) − 2(0.6) = −1.6 eV.

The two combinations lie at ∓1.6 eV, and the out-of-phase one is the valence edge, E_v = 1.6 eV. The gap is 5.6 − 1.6 = 4.0 eV.

No p–d hopping entered, because symmetry removes it from both states. Label the eight Hf–O bonds by the signs (s_x, s_y, s_z) of their components. The Bloch phase at X is i s_z. The coupling of d_xy to p_x, p_y and p_z varies as s_y, s_x and s_x s_y s_z. Multiplied by s_z, these become s_y s_z, s_x s_z and s_x s_y. On one oxygen sublattice the product s_x s_y s_z is fixed, so these equal s_x, s_y and s_z up to a common sign, and each sums to zero over the four bonds. For p_z the same count leaves only a coupling to d_z², equal on the two sublattices, and the out-of-phase combination cancels it. The conduction edge is therefore pure 5d and the valence edge pure 2p.

Other states do mix, and this fills the 5d shell partly. At U_eff = 0 the occupation per orbital and spin is 0.066 for the two e_g orbitals (d_z², d_x²−y²) and 0.147 for the three t₂g orbitals (d_xy, d_yz, d_xz). The count per Hf is

2[2(0.066) + 3(0.147)] ≈ 1.15 electrons.

This is covalent charge in filled, mainly oxygen bands. It does not make hafnia a d¹ compound, since no 5d band is partly filled.

The edge slope follows at once, because the conduction edge is a t₂g orbital and the valence edge has no 5d weight:

dE_gap/dU_eff = 0.5 − 0.1473 = 0.3527.

Finite differences of the self-consistent gap give the same 0.3527.

Now take U = 7 eV and J = 1 eV, so U_eff = 6 eV. The raised 5d level mixes less with oxygen, and the t₂g occupation falls to 0.106. The gap opens by

6 × (0.5 − 0.1064) = 2.36 eV,

from 4.0 to 6.4 eV. The first-order estimate is 6 × 0.3527 = 2.12 eV. The missing 0.25 eV is the effect of the reduced occupation, 6 × (0.1473 − 0.1064). All of the opening comes from the conduction edge; the valence edge stays where it was. The e_g occupation falls to 0.043, so the bound on the opening is 6 × (0.5 − 0.043) = 2.74 eV, which the computed value respects.

If the correction essentially raises a level, one rigid shift of all 5d orbitals should do nearly the same. The mean occupation after the correction is

[2(0.043) + 3(0.106)]/5 ≈ 0.081,

and the corresponding shift is 6 × (0.5 − 0.081) = 2.51 eV. It gives a gap of 6.5 eV, 0.15 eV above the self-consistent result, or about 6% of the opening. The difference arises because in this model the edge is a t₂g orbital, which is fuller than the average.

The model also shows no tendency to form a moment in the following test. One spin channel was started with all five 5d occupations at 0.9, with six filled bands per spin held fixed. It relaxed to the same occupations as a channel started empty, leaving a 5d moment below 10⁻⁸ Bohr magneton.

**What a Mott gap looks like in comparison**

A small system that can be solved without a mean field separates the two mechanisms. Take a ring of four cells, each with one d orbital at 6 eV and one p orbital at zero, joined by hoppings of 1.5 eV. Put a true repulsion U = 6 eV on the d orbitals. The gap is E(N_e + 1) + E(N_e − 1) − 2E(N_e), where N_e is the number of electrons in the ring.

With two electrons per cell the d shell is nominally empty, as in hafnia. The gap is 6.0 eV at U = 0 and 6.3 eV at U = 6 eV. The repulsion adds only 0.3 eV, because an added d electron meets only the small covalent charge. Treating the repulsion in mean field adds 0.4 eV. Putting the Dudarev potential on the same ring adds 2.7 eV, with no moment. The excess over the mean-field repulsion comes from the double-counting term. The 8.7 eV Dudarev gap is not an estimate of the exact 6.3 eV gap: the uncorrected ring contains no semi-local interaction energy, so nothing there needs to be subtracted. The comparison identifies the source of the shift and does not judge the method.

With three electrons per cell there is nominally one d electron per cell. The exact gap is now zero at U = 0 and 4.7 eV at U = 6 eV. Here the repulsion creates the gap. The exact zero belongs to this ring size, where the highest occupied level is degenerate and partly filled. A ring of six cells at the same filling has a finite-size gap of 0.6 eV at U = 0 and a gap of 4.6 eV at U = 6 eV. Small rings cannot prove what an infinite crystal does, but the contrast between the two fillings is plain.

The Dudarev potential also behaves differently at this filling. If both spins had the same occupation on every d site, close to 1/2, V would be a small uniform shift and no gap would open. The mean-field solution must break the symmetry. Started from alternating moments, it keeps a moment of 0.94 Bohr magneton per d site. Occupied d spin-orbitals are lowered by 3.0 eV, empty ones are raised by 2.6 eV, and the gap is 5.0 eV. This splitting of a half-filled level is how a DFT+U calculation imitates a Mott insulator, at the price of static order, usually magnetic. In this ring the starting point selected the magnetic pattern. The Dudarev term treats each spin separately, so moving the pattern of one spin by one cell turns the magnetic order into charge order at the same energy. In a real solid the ordinary electrostatic repulsion, which the ring leaves out, opposes such charge order. In hafnia there is no occupied 5d level to push down.

So when a +U calculation opens a gap, look at three things: whether the gap exists at U = 0 without magnetic or orbital order, whether the d shell is partly filled, and whether the correction splits that shell or shifts all of it. A semi-local functional can wrongly close a small gap, so a metallic result at U = 0 is not by itself proof of Mott physics. For hafnia, with 4 eV to begin with, that doubt does not arise.

**How far the numbers apply to real hafnia**

The lattice constant and the starting gap are typical of cubic hafnia in semi-local calculations. Measured gaps of hafnia are roughly 5.5 to 6 eV, so the model's 6.4 eV overshoots. The U_eff of 6 eV was chosen as a round number to make the effect visible; it was neither calculated nor fitted.

The largest of the neglected effects I estimated is electrostatic. The correction reduces the 5d charge from 1.15 to 0.81 electrons per Hf, and a less occupied 5d shell sits at lower energy. If the level moves by 3 eV per electron, an assumed value, the lowered level takes some charge back, the 5d count settles at 0.90 rather than 0.81, and the self-consistent corrected gap is 5.6 eV instead of 6.4 eV. The opening shrinks from 2.4 to 1.6 eV, by about a third. A full DFT+U calculation includes this response, so do not expect the simple model's slope there.

The other estimates are smaller. A 5d spin–orbit constant of 0.3 eV lowers both gaps by about 0.04 eV. The ferroelectric phase in capacitors is orthorhombic, not cubic, and only part of its oxygen carries the polar displacement. As a crude stand-in, shifting all oxygen by 0.025 nm against Hf along a cubic axis, with the 5d level held fixed, raises the uncorrected gap by 0.19 eV and changes the opening by only 0.02 eV. The direction matters: the same shift along a body diagonal raises the uncorrected gap by about 0.4 eV and reduces the opening by about 0.14 eV. Thermal excitation across the gap is irrelevant at 300 K: the factor exp(−E_gap/2kT) is about 10⁻³⁴ for 4 eV.

The character of the conduction edge is a feature of the model, not of hafnia. The model has no O 2s states. At X the coupling of d_xy to an oxygen s orbital varies as s_x s_y, and multiplied by the phase s_z it is the same on all four bonds of a sublattice, so it does not cancel and pushes d_xy up. In published semi-local calculations of cubic hafnia, which are not repeated here, the lowest conduction states are of e_g type, the t₂g states lie higher, and the edge state is not pure 5d. With the rest of the Hamiltonian held fixed, the slope formula and the bound still apply, the slope now with the e_g occupation and a 5d weight below one. The slope of 0.35 and the sign of the rigid-shift error should not be carried over.

Two further omissions can change the picture and not just the numbers. First, the model has no Hf 6s states. A correction on 5d does not raise an s-like state directly. If one lay less than 2.4 eV above the original conduction edge and stayed there, it would become the new edge, and further increases of U_eff would no longer open the gap. Second, real films contain defects such as oxygen vacancies. An electron left behind by a vacancy is shared among the three or four neighbouring Hf atoms. Their orbitals are fuller than in the bulk, so V raises them less, but n can stay below 1/2. V changes sign and lowers an orbital only if its occupation exceeds 1/2, as for an electron trapped on a single Hf. The model was not used to test whether such trapping occurs. The statement that U simply raises the 5d states holds for the defect-free, undoped crystal. The defect level then depends on U_eff in a different way from the band edge, which matters if you use the calculation to place traps for leakage.

Finally, agreement with the measured gap would not show that your U_eff is right. Several errors of the semi-local functional can make the gap too small, including those in the oxygen 2p states, and a large enough shift of the 5d level can hide any of them. In this model the whole opening is assigned to the conduction edge. If you want band offsets to the electrodes, check how the missing gap is shared between the two edges with a method that does not put it all on the 5d orbitals by construction, such as a hybrid functional or a GW calculation. The full set of values is in the numerical output below.

Calculated quantities

```
Lattice constant 0.51 nm; U 7.0, J 1.0, Ueff 6.0 eV
pd sigma, pi hoppings: -2.4, 1.1 eV
pp sigma, pi hoppings: 0.6, -0.1 eV
dd sigma, pi hoppings: -0.4, 0.2 eV
Fitted d level above O 2p level: 7.600 eV
Uncorrected gap (input): 4.000 eV
Conduction edge k (2pi/a): 0.000 0.000 1.000
Valence edge k (2pi/a): 0.000 0.000 1.000
Occupation per spin at Ueff=0: eg 0.0658, t2g 0.1473
Occupation per spin at full Ueff: eg 0.0430, t2g 0.1064
d electrons per Hf: 1.147 before, 0.810 after
d weight at Ueff=0: conduction edge 1.0000, valence edge 0.0000
Edge slopes: conduction 0.3527, valence 0.0000 eV/eV
Gap slope: formula 0.35266, finite difference 0.35266 eV/eV
Gap at Ueff=3.0 eV: 5.123 eV
Gap at Ueff=6.0 eV: 6.362 eV; opening 2.362 eV
First-order opening, slope times Ueff: 2.116 eV
Edge rises: conduction 2.362, valence 0.000 eV
All band rises: 0.000 to 2.742 eV; ceiling 2.742 eV
Rigid d shift 2.514 eV gives gap 6.514 eV
Moment left from polarized start: 5.8e-10 Bohr magneton
Finer mesh: gap 4.000 before, 6.362 eV after
Spin-orbit 0.3 eV: gap 3.961 before, 6.325 eV after
Charge feedback 3.0 eV/electron: corrected gap 5.556 eV
Polar O shift 0.025 nm: gap 4.189 before, 6.530 eV after
Thermal factor exp(-gap/2kT), uncorrected gap, 300 K: 2.5e-34
Ring: 4 cells, d level 6.0 eV, hopping 1.5 eV, U 6.0 eV
Ring, empty d shell, exact gap: U=0 6.000, with U 6.286 eV
Ring, empty d shell, mean-field repulsion gap: 6.448 eV
Ring, empty d shell, Dudarev gap: 8.717 eV; moment 9.9e-11
Ring, one d electron, exact gap: U=0 0.000, with U 4.707 eV
Ring, one d electron, Dudarev gap: 5.027 eV; site moment 0.938 Bohr magneton
Ring, one d electron, Dudarev shifts: -2.979 and 2.649 eV
```
